# Phonon-drag thermopower, Herring's formula and the Kelvin relation: test program

```python
"""Phonon drag from coupled linearized electron and phonon Boltzmann equations.
Hartree units, hbar = e = k_B = 1, electron charge -1.  Tests: streaming terms,
symmetry of the collision Jacobian, momentum conservation, Schur formula,
Kelvin relation (full and truncated), Herring form, elastic and complete-drag limits."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

pc = sc.physical_constants
a0 = pc['Bohr radius'][0]; Eh = pc['Hartree energy'][0]
HEV = Eh/sc.e; ANG = a0*1e10; VAU = pc['atomic unit of velocity'][0]
UVK = sc.k/sc.e*1e6                 # k_B/e in microvolt/K
MUCM = a0**2*sc.e/sc.hbar*1e4       # mobility unit in cm^2/(V s)
CM3 = (a0*100)**3                   # cm^-3 -> bohr^-3
fd = lambda e, z, t: 1/(np.exp((e-z)/t)+1)
be = lambda w, t: 1/np.expm1(w/t)
close = lambda x, y, tol: abs(x/y-1) < tol

# 1. streaming terms by finite differences
e_, z_, t_, h = 0.7, 0.2, 0.9, 1e-5
F_ = fd(e_, z_, t_)*(1-fd(e_, z_, t_)); D_ = be(e_, t_)*(1+be(e_, t_))
assert close((fd(e_, z_, t_+h)-fd(e_, z_, t_-h))/(2*h), F_*(e_-z_)/t_**2, 1e-7)
assert close((fd(e_+h, z_, t_)-fd(e_-h, z_, t_))/(2*h), -F_/t_, 1e-7)
assert close((be(e_, t_+h)-be(e_, t_-h))/(2*h), D_*e_/t_**2, 1e-7)

# 2. toy ladder: Jacobian of the nonlinear collision integral = -sum P s s^T
rng = np.random.default_rng(1)
f0 = fd(np.arange(5.), 1.0, 1.3); n0 = be(np.arange(1., 4.), 1.3)
procs = [(i, j, rng.uniform(0.5, 2)) for j in (1, 2, 3) for i in range(5-j)]
def collide(x):
    f = f0+f0*(1-f0)*x[:5]; n = n0+n0*(1+n0)*x[5:]; out = np.zeros(8)
    for i, j, W in procs:
        r = W*(f[i]*(1-f[i+j])*n[j-1]-f[i+j]*(1-f[i])*(1+n[j-1]))
        out[i] -= r; out[i+j] += r; out[4+j] -= r
    return out
Jac = np.array([(collide(h*u)-collide(-h*u))/(2*h) for u in np.eye(8)]).T
Om = np.zeros((8, 8))
for i, j, W in procs:
    s = np.zeros(8); s[i] = 1; s[4+j] = 1; s[i+j] = -1
    Om += W*f0[i]*(1-f0[i+j])*n0[j-1]*np.outer(s, s)
assert abs(collide(np.zeros(8))).max() < 1e-14
assert abs(Jac-Jac.T).max() < 1e-8 and abs(Jac+Om).max() < 1e-8

# 3. deformation-potential model, cos(theta) sector
m = 0.5; T = 100*sc.k/Eh; v0 = 6000/VAU; rho = 2650*a0**3/sc.m_e
Xi = 6/HEV; lam_i = 3000/ANG; lT = 1e5/ANG; kT = np.sqrt(2*m*T)
NE, XMAX = 1200, 13.0
l_pow = lambda q, G: lT*(kT/q)**2

def eta_of(n):
    pre = m*np.sqrt(2*m)*T**1.5/np.pi**2
    I = lambda y: quad(lambda x: np.sqrt(x)*np.exp(-x)/(1+np.exp(y-x)), 0, 60)[0]
    return brentq(lambda y: np.log(pre*I(y))+y-np.log(n), -40, 3)

def build(n, v, li, lfun):
    eta = eta_of(n); d = XMAX*T/NE; e = (np.arange(NE)+0.5)*d
    k = np.sqrt(2*m*e); f = fd(e, eta*T, T); w = m*k*d/np.pi**2; dq = d/v
    EE = np.zeros((NE, NE)); cols = []; PPe = []
    for j in range(1, NE):
        i = np.arange(NE-j)
        i = i[(k[i+j]-k[i] <= 2*m*v) & (k[i+j]+k[i] >= 2*m*v)]
        if i.size == 0:
            break
        p = i+j; q = j*dq; a_, b_ = k[i], k[p]
        P = m*m*Xi**2*q*q*d*dq*f[i]*(1-f[p])*be(v*q, T)/(4*np.pi**3*rho*v)/3
        EE[i, i] += P; EE[p, p] += P
        c = P*(a_**2+b_**2-q*q)/(2*a_*b_); EE[i, p] -= c; EE[p, i] -= c
        col = np.zeros(NE)
        col[i] += P*(b_**2-a_**2-q*q)/(2*a_*q); col[p] -= P*(b_**2+q*q-a_**2)/(2*b_*q)
        cols.append(col); PPe.append(P.sum())
    EP = np.array(cols).T; PPe = np.array(PPe); q = dq*np.arange(1, PPe.size+1)
    uD = q*q*dq/(2*np.pi**2)*be(v*q, T)*(1+be(v*q, T))/3
    wF = w*f*(1-f)/3; l = lfun(q, PPe/uD)
    assert abs((EE@k+EP@q)/(np.diag(EE)*k)).max() < 1e-9   # momentum null vector
    assert abs((EP.T@k+PPe*q)/(PPe*q)).max() < 1e-9
    imp = wF*(k/m)/li; R = uD*v/l
    B = np.zeros((NE+q.size, 3))                            # columns a, b_e, b_p
    B[:NE, 0] = -wF*k/m; B[:NE, 1] = wF*(e-eta*T)*k/m; B[NE:, 2] = uD*v*v*q
    assert close(B[:NE, 0]@k, -n*T, 5e-4)                   # grid cut at 13 T
    return dict(EE=EE+np.diag(imp), EP=EP, pp=PPe+R, R=R, imp=imp, B=B, k=k, q=q,
                l=l, n=n, v=v, eta=eta, dq=dq)

def solve(M, b):
    s = 1/np.sqrt(np.diag(M))                               # Jacobi scaling
    return s[:, None]*np.linalg.solve(M*np.outer(s, s), s[:, None]*b)

def run(g, ep=1, pe=1):
    M = np.block([[g['EE'], ep*g['EP']], [pe*g['EP'].T, np.diag(g['pp'])]])
    X = solve(M, g['B']); L = g['B'].T@X
    r = dict(mu=L[0, 0]/T/g['n'], Sd=L[0, 1]/L[0, 0]/T, Sg=L[0, 2]/L[0, 0]/T,
             Pd=L[1, 0]/L[0, 0], Pg=L[2, 0]/L[0, 0])
    r['gap'] = r['Pd']+r['Pg']-T*(r['Sd']+r['Sg'])
    if ep and pe:   # Herring quantities from the field problem only
        inp = g['B'][:NE, 0]@g['k']; loss = g['q']*g['R']*X[NE:, 0]
        r['beta'] = loss.sum()/inp; r['lbar'] = loss@g['l']/loss.sum()
        assert abs(r['beta']+g['k']@(g['imp']*X[:NE, 0])/inp-1) < 1e-6
        r['SH'] = -r['beta']*g['v']*r['lbar']/(r['mu']*T)
        assert close(r['Sg'], r['SH'], 5e-4)
        assert close(r['Pg'], T*r['Sg'], 1e-6) and close(r['Pd'], T*r['Sd'], 1e-6)
    return r

def elastic(v, li):
    lp = np.pi*rho*v*v/(Xi**2*m*m*T); lam = 1/(1/lp+1/li)
    return lp, lam, 4*lam/(3*np.sqrt(2*np.pi*m*T)), lam/lp

n_ex = 1e15*CM3
g = build(n_ex, v0, lam_i, l_pow); r = run(g)
a = g['B'][:NE, :1]; y = g['EP']@(g['B'][NE:, 2]/g['pp'])
def schur(M):
    ph = solve(M, a)[:, 0]
    return -ph@y/(T*(ph@a[:, 0]))
assert close(schur(g['EE']-(g['EP']/g['pp'])@g['EP'].T), r['Sg'], 1e-8)
S0 = schur(g['EE'])
rA, rB, rN = run(g, 1, 0), run(g, 0, 1), run(g, 0, 0)
tiny = 1e-8*abs(T*S0)
assert close(rA['gap'], -T*S0, 1e-7) and abs(rA['Pg']) < tiny
assert close(rB['gap'], T*S0, 1e-7) and abs(T*rB['Sg']) < tiny
assert abs(rN['gap']) < tiny and abs(r['gap']) < tiny and r['mu'] > rN['mu']

lp, lam, mu_el, b_el = elastic(v0, lam_i)
L = lambda name, x: print(f"{name} = {x:.6g} bohr = {x*ANG:.6g} A")
S = lambda name, x: print(f"{name} = {x:.5f} kB/e = {x*UVK:.2f} uV/K")
E = lambda name, x: print(f"{name} = {x:.5e} Ha = {x*HEV:.5e} eV")
U = lambda name, x: print(f"{name} = {x:.6g} a.u. = {x*MUCM:.1f} cm^2/Vs")
print(f"m = {m} m_e; v = 6000 m/s = {v0:.5e} a.u.; rho = 2650 kg/m^3 = {rho:.2f} a.u.")
print(f"n = 1e15 cm^-3 = {n_ex:.5e} bohr^-3 = {n_ex/ANG**3:.3e} A^-3")
print(f"units: kB/e = {UVK:.3f} uV/K; mobility a.u. = {MUCM:.5f} cm^2/Vs")
E("T (100 K)", T); E("Xi", Xi); E("m v^2", m*v0**2)
print(f"m v^2/T = {m*v0**2/T:.5f}; zeta/T = {g['eta']:.4f}")
print(f"k_T = {kT:.5e} 1/bohr = {kT/ANG:.5e} 1/A")
print(f"grid: {NE} energies to {XMAX} T, {g['q'].size} phonon shells")
L("lambda_i", lam_i); L("l_T", lT); L("lambda_ph elastic", lp); L("lambda elastic", lam)
U("mu elastic", mu_el); print(f"beta elastic = {b_el:.5f}"); L("lbar elastic", lT/3)
S("S_g elastic Herring", -b_el*v0*lT/3/(mu_el*T)); S("S_d elastic", -(2-g['eta']))
U("mu coupled", r['mu']); U("mu Bloch (no drag)", rN['mu'])
print(f"beta coupled = {r['beta']:.5f}"); L("lbar coupled", r['lbar'])
S("S_g from grad T problem", r['Sg']); S("S_g Herring, field problem", r['SH'])
S("S_d coupled", r['Sd']); S("S total", r['Sd']+r['Sg']); S("S_g0 one-way", S0)
E("e Pi_g", r['Pg']); E("e Pi_d", r['Pd']); E("e T S total", T*(r['Sd']+r['Sg']))
E("gap Pi-TS, both terms", r['gap']); E("gap, Omega_pe dropped", rA['gap'])
E("gap, Omega_ep dropped", rB['gap']); E("gap, both dropped", rN['gap'])

# 4. constant l, no impurities: S_g = -v l/(mu T) with the input l
l0 = 3e4/ANG; L("constant l", l0)
for nc in (1e15, 5e17):
    c = run(build(nc*CM3, v0, np.inf, lambda q, G: l0+0*q))
    assert close(c['Sg'], -v0*l0/(c['mu']*T), 5e-4) and abs(c['beta']-1) < 1e-6
    print(f" n={nc:.0e} cm^-3: mu={c['mu']*MUCM:.1f} cm^2/Vs, S_g={c['Sg']*UVK:.2f},"
          f" -vl/(muT)={-v0*l0/(c['mu']*T)*UVK:.2f} uV/K")

# 5. elastic limit: ratios numeric/formula, extrapolated linearly in v^2 to zero
rat = []
for v in (v0, v0/np.sqrt(2)):
    ge = build(1e12*CM3, v, lam_i, l_pow); c = run(ge); _, _, mu_, b_ = elastic(v, lam_i)
    rat.append([c['mu']/mu_, c['beta']/b_, c['lbar']/(lT/3), (-c['Sd']+ge['eta'])/2])
rat = np.array(rat); ext = 2*rat[1]-rat[0]
print("ratio to elastic formula: mu, beta, lbar, <eps>/2T")
for name, row in (("v", rat[0]), ("v/sqrt2", rat[1]), ("v->0", ext)):
    print(f" {name}: " + " ".join(f"{x:.4f}" for x in row))
assert abs(ext-1).max() < 0.02   # mu, beta: lambda_i is fixed but lambda_ph ~ v^2, so beta
                                 # changes with v and the deviations are not linear in v^2;
                                 # lbar: mostly grid error

# 6. complete drag: lattice loss rate = 1e-6 of the phonon-electron rate
gc = build(n_ex, v0, np.inf, lambda q, G: v0/(1e-6*G)); c = run(gc)
Cq = lambda q: q*q/(2*np.pi**2)*(v0*q/T)**2*be(v0*q, T)*(1+be(v0*q, T))
qm = gc['q'][-1]+gc['dq']/2
C = quad(Cq, 1e-9, qm, epsabs=0, epsrel=1e-10)[0]
assert close(c['Sg'], -C/(3*n_ex), 1e-3)
print(f"q_max = {qm/ANG:.5f} 1/A; C = {C:.5e} kB/bohr^3 = {C/ANG**3:.5e} kB/A^3")
print(f"complete drag: S_g = {c['Sg']:.2f}, -C/(3n) = {-C/(3*n_ex):.2f} kB/e")

# 7. density scan
print("n/cm^-3, zeta/T, mu/(cm^2/Vs), beta, lbar/A, S_g and S_d/(uV/K)")
last = abs(r['Sg'])
for nc in (1e16, 1e17, 5e17):
    gs = build(nc*CM3, v0, lam_i, l_pow); c = run(gs)
    assert abs(c['Sg']) < last
    last = abs(c['Sg'])
    print(f" {nc:.0e} {gs['eta']:.3f} {c['mu']*MUCM:.1f} {c['beta']:.4f} "
          f"{c['lbar']*ANG:.0f} {c['Sg']*UVK:.2f} {c['Sd']*UVK:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
m = 0.5 m_e; v = 6000 m/s = 2.74262e-03 a.u.; rho = 2650 kg/m^3 = 431.08 a.u.
n = 1e15 cm^-3 = 1.48185e-10 bohr^-3 = 1.000e-09 A^-3
units: kB/e = 86.173 uV/K; mobility a.u. = 0.04254 cm^2/Vs
T (100 K) = 3.16681e-04 Ha = 8.61733e-03 eV
Xi = 2.20496e-01 Ha = 6.00000e+00 eV
m v^2 = 3.76097e-06 Ha = 1.02341e-04 eV
m v^2/T = 0.01188; zeta/T = -7.4425
k_T = 1.77955e-02 1/bohr = 3.36287e-02 1/A
grid: 1200 energies to 13.0 T, 100 phonon shells
lambda_i = 5669.18 bohr = 3000 A
l_T = 188973 bohr = 100000 A
lambda_ph elastic = 2646.53 bohr = 1400.48 A
lambda elastic = 1804.26 bohr = 954.771 A
mu elastic = 76269.5 a.u. = 3244.8 cm^2/Vs
beta elastic = 0.68174
lbar elastic = 62990.9 bohr = 33333.3 A
S_g elastic Herring = -4.87630 kB/e = -420.21 uV/K
S_d elastic = -9.44254 kB/e = -813.70 uV/K
mu coupled = 77074 a.u. = 3279.0 cm^2/Vs
mu Bloch (no drag) = 77028.5 a.u. = 3277.1 cm^2/Vs
beta coupled = 0.67851
lbar coupled = 62653.4 bohr = 33154.7 A
S_g from grad T problem = -4.77633 kB/e = -411.59 uV/K
S_g Herring, field problem = -4.77675 kB/e = -411.63 uV/K
S_d coupled = -9.43945 kB/e = -813.43 uV/K
S total = -14.21577 kB/e = -1225.02 uV/K
S_g0 one-way = -4.77555 kB/e = -411.52 uV/K
e Pi_g = -1.51257e-03 Ha = -4.11592e-02 eV
e Pi_d = -2.98929e-03 Ha = -8.13429e-02 eV
e T S total = -4.50187e-03 Ha = -1.22502e-01 eV
gap Pi-TS, both terms = 4.33681e-18 Ha = 1.18011e-16 eV
gap, Omega_pe dropped = 1.51233e-03 Ha = 4.11525e-02 eV
gap, Omega_ep dropped = -1.51233e-03 Ha = -4.11525e-02 eV
gap, both dropped = -3.03577e-18 Ha = -8.26074e-17 eV
constant l = 56691.8 bohr = 30000 A
 n=1e+15 cm^-3: mu=4833.0 cm^2/Vs, S_g=-372.40, -vl/(muT)=-372.44 uV/K
 n=5e+17 cm^-3: mu=5794.5 cm^2/Vs, S_g=-310.61, -vl/(muT)=-310.64 uV/K
ratio to elastic formula: mu, beta, lbar, <eps>/2T
 v: 1.0100 0.9955 0.9965 0.9985
 v/sqrt2: 1.0061 0.9985 0.9972 0.9995
 v->0: 1.0022 1.0016 0.9979 1.0005
q_max = 0.23757 1/A; C = 3.16436e-05 kB/bohr^3 = 2.13542e-04 kB/A^3
complete drag: S_g = -71185.16, -C/(3n) = -71180.55 kB/e
n/cm^-3, zeta/T, mu/(cm^2/Vs), beta, lbar/A, S_g and S_d/(uV/K)
 1e+16 -5.138 3293.6 0.6772 32647 -402.70 -614.75
 1e+17 -2.817 3413.5 0.6655 29491 -344.92 -414.58
 5e+17 -1.125 3689.4 0.6310 23762 -243.79 -274.40
ALL CHECKS PASSED
```
